# Bending of two bonded layers with equal biaxial modulus: a program that tests the result

```python
"""Curvature of two bonded layers with equal biaxial modulus.

Result under test: kappa = 6 e a b / (a + b)**3
a, b  : thicknesses of the top layer and of the bottom layer
e     : strain by which the top layer, if free, would be shorter
M     : biaxial modulus E/(1 - nu), the same in both layers
kappa : curvature, positive when concave on the side of the top layer
z     : height above the mid-plane of the whole stack
Linear elasticity, no external load, region away from the edge;
if the Poisson ratios differ, also a lateral size much larger than a + b.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq, minimize_scalar


def curvature_formula(a, b, e):
    return 6 * e * a * b / (a + b)**3


def plane_stiffness(M, nu):
    E = M * (1 - nu)
    return E / (1 - nu**2) * np.array(
        [[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])


def laminate(a, b, e, Ma=1.0, Mb=1.0, nua=0.17, nub=0.17):
    """Force and moment balance with six free strains and curvatures."""
    h = a + b
    zi = (b - a) / 2
    K = np.zeros((6, 6))
    load = np.zeros(6)
    for lo, hi, M, nu, free in ((-h/2, zi, Mb, nub, 0.0),
                                (zi, h/2, Ma, nua, -e)):
        Q = plane_stiffness(M, nu)
        f = free * np.array([1.0, 1.0, 0.0])
        i0, i1, i2 = hi - lo, (hi**2 - lo**2) / 2, (hi**3 - lo**3) / 3
        K += np.block([[Q * i0, Q * i1], [Q * i1, Q * i2]])
        load += np.concatenate([Q @ f * i0, Q @ f * i1])
    sol = np.linalg.solve(K, load)
    return sol[:3], -sol[3:]


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# --- curvature for many thickness ratios and unequal Poisson ratios
for a in (0.01, 0.3, 1.0, 4.0):
    strain0, curv = laminate(a, 1.0, 1e-3, nua=0.10, nub=0.35)
    target = curvature_formula(a, 1.0, 1e-3)
    assert close(curv[0], target, 1e-8) and close(curv[1], target, 1e-8)
    assert abs(curv[2]) < 1e-10 * target
    assert close(strain0[0], -1e-3 * a / (a + 1), 1e-8)
# control: equal Young's moduli but unequal biaxial moduli must fail
_, curv = laminate(0.3, 1.0, 1e-3, Ma=1/0.9, Mb=1/0.65, nua=0.10, nub=0.35)
assert not close(curv[0], curvature_formula(0.3, 1.0, 1e-3), 0.02)

# --- the field solves three-dimensional elasticity
x, y, z = sp.symbols('x y z', real=True)
A, B, e_s, M_s, n1, n2 = sp.symbols('A B e M n1 n2', positive=True)
H = A + B
kap = 6 * e_s * A * B / H**3
inplane = -e_s * A / H - kap * z
z_int = (B - A) / 2
force, moment = 0, 0
for lo, hi, nu_s, free in ((-H/2, z_int, n1, 0), (z_int, H/2, n2, -e_s)):
    E_s = M_s * (1 - nu_s)
    lam = E_s * nu_s / ((1 + nu_s) * (1 - 2 * nu_s))
    mu = E_s / (2 * (1 + nu_s))
    thick = free - 2 * nu_s / (1 - nu_s) * (inplane - free)
    prim = sp.integrate(sp.expand(thick), z)
    g = prim - prim.subs(z, z_int)
    disp = sp.Matrix([inplane*x, inplane*y, kap*(x**2 + y**2)/2 + g])
    grad = disp.jacobian([x, y, z])
    elastic = (grad + grad.T) / 2 - free * sp.eye(3)
    stress = (lam * elastic.trace() * sp.eye(3) + 2 * mu * elastic)
    stress = stress.applyfunc(sp.simplify)
    for i in range(3):
        assert stress[i, 2] == 0
        div = sum(sp.diff(stress[i, j], q) for j, q in enumerate((x, y, z)))
        assert sp.simplify(div) == 0
    assert stress[0, 1] == 0
    assert sp.simplify(stress[0, 0] - stress[1, 1]) == 0
    s = sp.expand(stress[0, 0])
    force += sp.integrate(s, (z, lo, hi))
    moment += sp.integrate(sp.expand(s * z), (z, lo, hi))
assert sp.simplify(force) == 0 and sp.simplify(moment) == 0


# --- stresses and stored energy
def stress_formulas(a, b, e, M):
    h = a + b
    return np.array([M*e*b*(b - 2*a)/h**2,
                     M*e*b*(4*a*a - a*b + b*b)/h**3,
                     -M*e*a*(a*a - a*b + 4*b*b)/h**3,
                     M*e*a*(2*b - a)/h**2])


def energy_formula(a, b, e, M):
    return M * e**2 * a * b * (a*a - a*b + b*b) / (a + b)**3


def laminate_stresses(a, b, e):
    s0, c = laminate(a, b, e)
    h, zi = a + b, (b - a) / 2
    return np.array([s0[0] - c[0]*h/2 + e, s0[0] - c[0]*zi + e,
                     s0[0] - c[0]*zi, s0[0] + c[0]*h/2])


for a in (0.2, 0.8, 2.5):
    assert np.allclose(laminate_stresses(a, 1.0, 1.0),
                       stress_formulas(a, 1.0, 1.0, 1.0), atol=1e-9)
    s0, c = laminate(a, 1.0, 1.0)
    zi = (1.0 - a) / 2
    stored = quad(lambda q: (s0[0] - c[0]*q)**2, -(a + 1)/2, zi)[0]
    stored += quad(lambda q: (s0[0] - c[0]*q + 1)**2, zi, (a + 1)/2)[0]
    assert close(stored, energy_formula(a, 1.0, 1.0, 1.0), 1e-8)
    # a further slice bends the stack through the stress it carries
    d = 1e-4
    rate = (laminate(a + d, 1.0, 1.0)[1][0]
            - laminate(a - d, 1.0, 1.0)[1][0]) / (2 * d)
    face = laminate_stresses(a, 1.0, 1.0)[0]
    assert close(rate, 6 * face / (a + 1)**2, 1e-5)

# --- thickness ratios of greatest curvature
best = minimize_scalar(lambda t: -laminate(t, 1.0, 1.0)[1][0],
                       bounds=(0.05, 3), method='bounded',
                       options={'xatol': 1e-8})
assert abs(best.x - 0.5) < 1e-4 and close(-best.fun, 8/9, 1e-7)
best = minimize_scalar(lambda t: -laminate(t, 1 - t, 1.0)[1][0],
                       bounds=(0.05, 0.95), method='bounded',
                       options={'xatol': 1e-8})
assert abs(best.x - 0.5) < 1e-4 and close(-best.fun, 1.5, 1e-7)
# thin-film limit
assert close(laminate(1e-4, 1.0, 1.0)[1][0], 6e-4, 1e-3)


# --- unequal moduli
def curvature_unequal(a, b, e, Ma, Mb):
    h = a + b
    return e / (h/2 + (Ma*a**3 + Mb*b**3)
                * (1/(Ma*a) + 1/(Mb*b)) / (6*h))


for a, ratio in ((0.2, 3.0), (1.0, 0.4), (2.0, 1.7)):
    got = laminate(a, 1.0, 1.0, Ma=ratio, nub=0.3)[1][0]
    assert close(got, curvature_unequal(a, 1.0, 1.0, ratio, 1.0), 1e-8)
for a in (0.3, 1.0, 2.0):
    d = 1e-4
    up = laminate(a, 1.0, 1.0, Ma=np.exp(d))[1][0]
    down = laminate(a, 1.0, 1.0, Ma=np.exp(-d))[1][0]
    slope = np.log(up / down) / (2 * d)
    assert abs(slope - (1 - a**4) / (1 + a)**4) < 1e-6


# --- large deflection of a disc; curvatures in units of h/R**2
def mean_curvature_bvp(k0, nu):
    """Axisymmetric von Karman plate; returns the area-mean curvature."""
    def rhs(r, v):
        return np.vstack([v[1], v[2]*v[0], v[3], -6*(1 - nu**2)*v[0]**2])

    def ends(v0, v1):
        return np.array([v0[1], v0[3], v1[2],
                         v1[1] + (1 + nu) * (v1[0] - k0)])

    r = np.linspace(0, 1, 41)
    start = np.zeros((4, r.size))
    start[0] = k0
    sol = solve_bvp(rhs, ends, r, start, S=np.diag([0., -3., 0., -3.]),
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[0, -1]


def mean_curvature_cubic(k0, nu):
    return brentq(lambda k: k + (1 - nu) * k**3 / 16 - k0, 0, k0,
                  xtol=1e-14)


for k0 in (0.2, 0.4):
    drop_num = 1 - mean_curvature_bvp(k0, 0.17) / k0
    drop_cub = 1 - mean_curvature_cubic(k0, 0.17) / k0
    # the cubic law is the leading order in the deflection
    assert close(drop_num, drop_cub, 0.05)


# --- growth with a fixed stress in every newly deposited slice,
# for a stack that bends freely while it grows (not one held flat)
def growth_curvature(a, b, strain, slices=4000):
    d = a / slices
    H, i0, i1 = b, 0.0, 0.0
    for _ in range(slices):
        gradient = 12 * (i1 - i0 * H / 2) / H**3
        free = i0 / H + gradient * H / 2 - strain
        i0 += free * d
        i1 += free * d * (H + d / 2)
        H += d
    return -12 * (i1 - i0 * H / 2) / H**3


for a in (0.3, 1.5):
    assert close(growth_curvature(a, 1.0, 1.0), 6*a/(1 + a), 2e-3)

# --- worked example: polycrystalline 3C-SiC on a 4H-SiC disc (rough data)
# d_alpha is an assumption: the real difference may be smaller and of
# opposite sign, and it sets the size and direction of the bow
a, b, R = 100e-6, 350e-6, 25e-3
M, nu = 570e9, 0.17
Ma, Mb = 540e9, 600e9
T_growth, T_room, d_alpha = 1300.0, 20.0, 0.1e-6
growth_stress, fracture_energy = 10e6, 10.0
h = a + b
e = d_alpha * (T_growth - T_room)
kappa = curvature_formula(a, b, e)
assert close(laminate(a, b, e, M, M)[1][0], kappa, 1e-6)
stoney = 6 * e * a / b**2
sig = stress_formulas(a, b, e, M)
U = energy_formula(a, b, e, M)
k_unequal = curvature_unequal(a, b, e, Ma, Mb)
k0 = kappa * R**2 / h
k_cubic = mean_curvature_cubic(k0, nu)
k_plate = mean_curvature_bvp(k0, nu)
k_growth = 6 * growth_stress * a / (M * b * h)

print("INPUTS (rough or assumed values)")
print(f"top layer thickness a        {a*1e6:.0f} um")
print(f"bottom layer thickness b     {b*1e6:.0f} um")
print(f"total thickness h            {h*1e6:.0f} um")
print(f"disc diameter                {2*R*1e3:.0f} mm")
print(f"common biaxial modulus       {M/1e9:.0f} GPa")
print(f"Poisson ratio                {nu:.2f}")
print(f"deposition temperature       {T_growth:.0f} C")
print(f"final temperature            {T_room:.0f} C")
print(f"assumed expansion difference {d_alpha*1e6:.2f} ppm/K")
print("RESULTS")
print(f"mismatch strain e            {e:.3e}")
print(f"curvature                    {kappa:.4f} 1/m")
print(f"radius of curvature          {1/kappa:.3f} m")
print(f"bow at disc centre           {kappa*R**2/2*1e6:.1f} um")
print(f"thin-film curvature          {stoney:.4f} 1/m")
print(f"exact / thin-film            {kappa/stoney:.4f}")
print(f"max curvature at fixed b     {8*e/(9*b):.4f} 1/m")
print(f"max curvature at fixed h     {3*e/(2*h):.4f} 1/m")
print(f"stress scale M e             {M*e/1e6:.2f} MPa")
print(f"stress, a, free face         {sig[0]/1e6:.2f} MPa")
print(f"stress, a, interface         {sig[1]/1e6:.2f} MPa")
print(f"stress, b, interface         {sig[2]/1e6:.2f} MPa")
print(f"stress, b, free face         {sig[3]/1e6:.2f} MPa")
print(f"stored elastic energy        {U:.4f} J/m2")
print(f"rough fracture energy        {fracture_energy:.0f} J/m2")
print(f"stored / fracture energy     {U/fracture_energy:.4f}")
print("NEGLECTED EFFECTS")
print(f"unequal moduli, a and b      {Ma/1e9:.0f}, {Mb/1e9:.0f} GPa")
print(f"curvature, unequal moduli    {k_unequal:.4f} 1/m")
print(f"change, unequal moduli       {100*(k_unequal/kappa-1):.2f} %")
print(f"kappa R^2/(4h)               {k0/4:.4f}")
print(f"large deflection, cubic law  {100*(k_cubic/k0-1):.3f} %")
print(f"large deflection, plate eqs  {100*(k_plate/k0-1):.3f} %")
print(f"assumed growth stress        {growth_stress/1e6:.0f} MPa")
print(f"curvature from growth stress {k_growth:.4f} 1/m")
print(f"growth / thermal curvature   {100*k_growth/kappa:.1f} %")
print(f"edge zone h/R                {100*h/R:.1f} %")
print("no test failed")
```

It prints:

```
INPUTS (rough or assumed values)
top layer thickness a        100 um
bottom layer thickness b     350 um
total thickness h            450 um
disc diameter                50 mm
common biaxial modulus       570 GPa
Poisson ratio                0.17
deposition temperature       1300 C
final temperature            20 C
assumed expansion difference 0.10 ppm/K
RESULTS
mismatch strain e            1.280e-04
curvature                    0.2950 1/m
radius of curvature          3.390 m
bow at disc centre           92.2 um
thin-film curvature          0.6269 1/m
exact / thin-film            0.4705
max curvature at fixed b     0.3251 1/m
max curvature at fixed h     0.4267 1/m
stress scale M e             72.96 MPa
stress, a, free face         18.92 MPa
stress, a, interface         35.73 MPa
stress, b, interface         -37.23 MPa
stress, b, free face         21.62 MPa
stored elastic energy        0.3497 J/m2
rough fracture energy        10 J/m2
stored / fracture energy     0.0350
NEGLECTED EFFECTS
unequal moduli, a and b      540, 600 GPa
curvature, unequal moduli    0.2835 1/m
change, unequal moduli       -3.88 %
kappa R^2/(4h)               0.1024
large deflection, cubic law  -0.849 %
large deflection, plate eqs  -0.839 %
assumed growth stress        10 MPa
curvature from growth stress 0.0668 1/m
growth / thermal curvature   22.7 %
edge zone h/R                1.8 %
no test failed
```
